# Optical ionization of a deep trap with strong lattice relaxation: verification in Python

```python
"""Vertical ionization energy and vibrational width of a deep electron trap.

Result under test: E_opt = E_th + S*hw and, at low temperature,
FWHM = 2*sqrt(2 ln 2)*sqrt(S)*hw for the vibrational broadening function.
E_th: zero-phonon (thermal) ionization energy, eV
S: Huang-Rhys factor; hw: phonon energy, eV
q: dimensionless coordinate, with ground-state variance 1/2
r: final/initial vibrational frequency ratio (1 in the main model)
The host parameters are rough values typical of amorphous InGaZnO.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, gammaln

E_th, S, hw = 0.8, 10.0, 0.040
kB = const.k / const.e
to_fwhm = 2 * np.sqrt(2 * np.log(2))


def final_states(huang_rhys, r=1.0, size=160):
    """Final levels above the lowest one, and overlaps, in phonon units."""
    q0 = np.sqrt(2 * huang_rhys)
    n = np.arange(size + 2)
    q = np.diag(np.sqrt(n[1:] / 2), 1)
    q = q + q.T
    h = np.diag(n + 0.5) + 0.5 * (r**2 - 1) * (q @ q)
    h += -r**2 * q0 * q + 0.5 * r**2 * q0**2 * np.eye(size + 2)
    levels, vectors = np.linalg.eigh(h[:size, :size])
    return levels - levels[0], vectors**2


def moments(energies, weights):
    mean = np.sum(weights * energies)
    return mean, np.sqrt(np.sum(weights * (energies - mean)**2))


def peak_and_fwhm(line, low, high):
    fit = minimize_scalar(lambda e: -line(e), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-10})
    peak, half = fit.x, -fit.fun / 2
    left = brentq(lambda e: line(e) - half, low, peak)
    right = brentq(lambda e: line(e) - half, peak, high)
    return peak, right - left


# Main formulas against diagonalization of the displaced oscillator
E_relax = S * hw
E_opt = E_th + E_relax
sigma = np.sqrt(S) * hw
fwhm = to_fwhm * sigma
levels, overlaps = final_states(S)
mean_q, sigma_q = moments(E_th + hw * levels, overlaps[0])
assert abs(mean_q - E_opt) < 1e-9
assert abs(sigma_q - sigma) < 1e-9
number = np.arange(60)
poisson = np.exp(-S + number * np.log(S) - gammaln(number + 1))
assert np.max(np.abs(overlaps[0, :60] - poisson)) < 1e-9
small_levels, small_overlaps = final_states(S, size=80)
small_mean, small_sigma = moments(E_th + hw * small_levels,
                                  small_overlaps[0])
basis_shift = max(abs(small_mean - mean_q), abs(small_sigma - sigma_q),
                  np.max(np.abs(small_overlaps[0, :40] - overlaps[0, :40])))
assert basis_shift < 1e-8


# Continuous Poisson envelope: tests the Gaussian width and peak shift
def envelope(energy):
    x = (energy - E_th) / hw
    return np.exp(-S + x * np.log(S) - gammaln(x + 1))


env_peak, env_fwhm = peak_and_fwhm(envelope, E_th, E_th + 1.0)
assert abs(env_fwhm / fwhm - 1) < 0.01  # finite-S skewness
assert abs(env_peak - (E_opt - hw / 2)) < 0.001

# Finite temperature: thermal sum over initial vibrational states
T_room = 300.0


def thermal_sigma(T):
    return sigma / np.sqrt(np.tanh(hw / (2 * kB * T)))


initial = np.arange(50)
boltzmann = np.exp(-initial * hw / (kB * T_room))
boltzmann /= boltzmann.sum()
thermal_weights = boltzmann[:, None] * overlaps[:50]
thermal_energies = E_th + hw * (levels[None, :] - initial[:, None])
mean_room, sigma_room = moments(thermal_energies, thermal_weights)
assert abs(mean_room - E_opt) < 1e-8
assert abs(sigma_room - thermal_sigma(T_room)) < 1e-8
T_one_percent = brentq(lambda T: thermal_sigma(T) / sigma - 1.01, 20, 300)


# Photoionization with continuum threshold law (electron energy)^(3/2)
def spectrum(photon):
    electron = np.maximum(photon - E_th - number * hw, 0)
    return np.sum(poisson * electron**1.5)


fit_low, fit_high = 1.6, 2.0
photons = np.linspace(fit_low, fit_high, 81)
signal = np.array([spectrum(e) for e in photons])
slope, offset = np.polyfit(photons, signal**(2 / 3), 1)
threshold = -offset / slope
assert abs(threshold - E_opt) < 0.03  # finite fit window and broadening
signal_ratio = spectrum(E_opt) / spectrum(fit_low)
assert signal_ratio > 0.01

# Classical crossing of the two potential curves
q0 = np.sqrt(2 * S)


def ground_curve(q):
    return 0.5 * hw * q**2


def empty_curve(q):
    return E_th + 0.5 * hw * (q - q0)**2


q_cross = brentq(lambda q: ground_curve(q) - empty_curve(q), 0, 20)
E_cross = E_opt**2 / (4 * E_relax)
barrier = (E_th - E_relax)**2 / (4 * E_relax)
assert abs(ground_curve(q_cross) - E_cross) < 1e-9
assert abs(ground_curve(q_cross) - E_th - barrier) < 1e-9

# Softer final vibration at the same displacement and zero-phonon energy
r = 0.9
soft_opt = E_th + r**2 * E_relax + hw * (1 - r)**2 / 4
soft_sigma = hw * np.sqrt(r**4 * S + (r**2 - 1)**2 / 8)
soft_levels, soft_overlaps = final_states(S, r)
soft_mean_q, soft_sigma_q = moments(E_th + hw * soft_levels,
                                    soft_overlaps[0])
assert abs(soft_mean_q - soft_opt) < 1e-8
assert abs(soft_sigma_q - soft_sigma) < 1e-8

# Two modes with half the Huang-Rhys factor each
hw_a, hw_b = 0.020, 0.060
half_levels, half_overlaps = final_states(S / 2)
joint_energy = E_th + hw_a * half_levels[:, None] + hw_b * half_levels
joint_weight = half_overlaps[0][:, None] * half_overlaps[0]
two_mean, two_sigma_q = moments(joint_energy, joint_weight)
two_sigma = np.sqrt(S / 2 * (hw_a**2 + hw_b**2))
assert abs(two_mean - E_th - S / 2 * (hw_a + hw_b)) < 1e-8
assert abs(two_sigma_q - two_sigma) < 1e-8

# Static site disorder: explicit convolution against added variances
site_sigma = 0.10
disorder_fwhm = to_fwhm * np.hypot(sigma, site_sigma)


def disordered_line(energy):
    distance = energy - E_th - number * hw
    return np.sum(poisson * np.exp(-0.5 * (distance / site_sigma)**2))


_, disorder_numeric = peak_and_fwhm(disordered_line, 0.6, 2.0)
assert abs(disorder_numeric / disorder_fwhm - 1) < 0.015  # skewness

# Field effects; energies in eV, lengths in nm, force in eV/nm
field_MV_cm, eps_r, mass_ratio = 0.01, 4.0, 0.34
force = field_MV_cm * 1e8 * 1e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9
lowering = 2 * np.sqrt(coulomb * force)
top = minimize_scalar(lambda x: coulomb / x + force * x,
                      bounds=(0.1, 200), method="bounded")
assert abs(top.fun - lowering) < 1e-7
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e * const.e) * 1e18
tunnel_energy = (kinetic * force**2)**(1 / 3)
step = 0.05
x_grid = step * np.arange(1, 2001)
well = eigh_tridiagonal(2 * kinetic / step**2 + force * x_grid,
                        np.full(1999, -kinetic / step**2),
                        select="i", select_range=(0, 0),
                        eigvals_only=True)[0]
assert abs(well / (-ai_zeros(1)[0][0] * tunnel_energy) - 1) < 1e-3

# Band filling: count spin-degenerate plane waves in a periodic box
density_cm3 = 1e18
density_nm3 = density_cm3 * 1e-21
filling = kinetic * (3 * np.pi**2 * density_nm3)**(2 / 3)
box = 400.0
radius = np.sqrt(filling / kinetic) * box / (2 * np.pi)
m = np.arange(-int(radius) - 1, int(radius) + 2)
squared = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
count = 2 * np.count_nonzero(squared <= radius**2)
assert abs(count / (density_nm3 * box**3) - 1) < 0.02  # finite box


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("MAIN MODEL")
show("thermal ionization energy", E_th, "eV")
show("Huang-Rhys factor", S, "(dimensionless)", 1)
show("phonon energy", hw * 1000, "meV", 1)
show("relaxation energy", E_relax, "eV")
show("vertical ionization energy", E_opt, "eV")
show("vertical ionization energy, converted", E_opt * const.e * 1e19,
     "1e-19 J")
show("low-temperature standard deviation", sigma, "eV", 4)
show("FWHM / standard deviation", to_fwhm, "(dimensionless)", 4)
show("low-temperature Gaussian FWHM", fwhm, "eV", 4)
show("low-temperature Gaussian FWHM, converted",
     fwhm * const.e * 1e20, "1e-20 J")
show("mean from diagonalization", mean_q, "eV", 6)
show("standard deviation from diagonalization", sigma_q, "eV", 6)
print(f"largest basis shift, 80 to 160 states: {basis_shift:.1e} (eV or 1)")
print(f"zero-phonon weight: {overlaps[0, 0]:.2e} (dimensionless)")
show("Poisson envelope peak", env_peak, "eV", 4)
show("Poisson envelope FWHM", env_fwhm, "eV", 4)
print("TEMPERATURE, SPECTRUM AND CROSSING")
show("temperature of use", T_room, "K", 0)
show("Gaussian FWHM at temperature of use", to_fwhm * sigma_room, "eV")
show("temperature for 1 percent wider line", T_one_percent, "K", 1)
show("fit window lower end", fit_low, "eV", 1)
show("fit window upper end", fit_high, "eV", 1)
show("extrapolated optical threshold", threshold, "eV")
show("signal at E_opt / signal at lower fit end", signal_ratio, "", 3)
show("crossing energy above filled minimum", E_cross, "eV")
show("crossing barrier above empty minimum", barrier, "eV")
print("NEGLECTED EFFECTS (rough host parameters)")
show("final/initial frequency ratio", r, "(dimensionless)", 2)
show("mean transition energy with softer mode", soft_opt, "eV", 4)
show("Gaussian FWHM with softer mode", to_fwhm * soft_sigma, "eV")
show("two-mode phonon energy A", hw_a * 1000, "meV", 0)
show("two-mode phonon energy B", hw_b * 1000, "meV", 0)
show("Huang-Rhys factor of each of two modes", S / 2, "", 1)
show("two-mode vertical energy", two_mean, "eV")
show("two-mode Gaussian FWHM", to_fwhm * two_sigma, "eV")
show("site disorder standard deviation", site_sigma, "eV", 2)
show("FWHM with disorder, Gaussian formula", disorder_fwhm, "eV")
show("FWHM with disorder, direct convolution", disorder_numeric, "eV")
show("electric field", field_MV_cm, "MV/cm", 2)
show("relative permittivity (high frequency)", eps_r, "", 1)
show("effective mass / electron mass", mass_ratio, "", 2)
show("Coulomb barrier lowering", lowering * 1000, "meV", 1)
show("field tunnelling energy scale", tunnel_energy * 1000, "meV", 1)
print(f"electron density: {density_cm3:.1e} cm^-3")
show("zero-temperature band filling", filling * 1000, "meV", 1)
show("thermal energy at temperature of use", kB * T_room * 1000, "meV", 1)
print("all tests passed")
```

Running it gives:

```
MAIN MODEL
thermal ionization energy: 0.800 eV
Huang-Rhys factor: 10.0 (dimensionless)
phonon energy: 40.0 meV
relaxation energy: 0.400 eV
vertical ionization energy: 1.200 eV
vertical ionization energy, converted: 1.923 1e-19 J
low-temperature standard deviation: 0.1265 eV
FWHM / standard deviation: 2.3548 (dimensionless)
low-temperature Gaussian FWHM: 0.2979 eV
low-temperature Gaussian FWHM, converted: 4.772 1e-20 J
mean from diagonalization: 1.200000 eV
standard deviation from diagonalization: 0.126491 eV
largest basis shift, 80 to 160 states: 6.7e-10 (eV or 1)
zero-phonon weight: 4.54e-05 (dimensionless)
Poisson envelope peak: 1.1798 eV
Poisson envelope FWHM: 0.2973 eV
TEMPERATURE, SPECTRUM AND CROSSING
temperature of use: 300 K
Gaussian FWHM at temperature of use: 0.370 eV
temperature for 1 percent wider line: 100.7 K
fit window lower end: 1.6 eV
fit window upper end: 2.0 eV
extrapolated optical threshold: 1.185 eV
signal at E_opt / signal at lower fit end: 0.071
crossing energy above filled minimum: 0.900 eV
crossing barrier above empty minimum: 0.100 eV
NEGLECTED EFFECTS (rough host parameters)
final/initial frequency ratio: 0.90 (dimensionless)
mean transition energy with softer mode: 1.1241 eV
Gaussian FWHM with softer mode: 0.241 eV
two-mode phonon energy A: 20 meV
two-mode phonon energy B: 60 meV
Huang-Rhys factor of each of two modes: 5.0
two-mode vertical energy: 1.200 eV
two-mode Gaussian FWHM: 0.333 eV
site disorder standard deviation: 0.10 eV
FWHM with disorder, Gaussian formula: 0.380 eV
FWHM with disorder, direct convolution: 0.378 eV
electric field: 0.01 MV/cm
relative permittivity (high frequency): 4.0
effective mass / electron mass: 0.34
Coulomb barrier lowering: 37.9 meV
field tunnelling energy scale: 4.8 meV
electron density: 1.0e+18 cm^-3
zero-temperature band filling: 10.7 meV
thermal energy at temperature of use: 25.9 meV
all tests passed
```
